# Thermal factors of the cubic phonon bubble from its Matsubara sum: verification in Python

```python
"""
Result under test: the Matsubara sum in the cubic phonon bubble,
  S(i nu) = kT sum_n D1(i w_n) D2(i nu - i w_n),  D(i w) = -2 E/(w^2 + E^2),
equals
  S(z) = (1+n1+n2) [1/(z+E1+E2) - 1/(z-E1-E2)]
       + (n1-n2)   [1/(z-E1+E2) - 1/(z+E1-E2)],   z = i nu.
E1, E2: phonon energies; n1, n2: Bose occupations; nu, w_n: bosonic Matsubara
energies 2 pi kT m.  The self-energy is Pi = -(1/2) sum |Phi|^2 S, with
H_cubic = (1/6) sum Phi A A A, A = a + a^dagger, and 1/D = 1/D0 - Pi.
The full linewidth is 2 Gamma = -2 Im Pi; a population relaxes at
2 Gamma/hbar if all other phonons stay in thermal equilibrium.
Example: silicon zone-centre optical phonon with rough typical parameters.
Energies in meV, times in ps, temperatures in K; some tests use pure numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson

K_B = const.k / const.e * 1e3                    # meV/K
HBAR = const.hbar / const.e * 1e15               # meV ps
MEV_TO_CM = const.e * 1e-3 / (const.h * const.c * 100)


def bose(energy, kt):
    return 1.0 / np.expm1(energy / kt)


def decay_part(z, e1, e2, kt):
    factor = 1 + bose(e1, kt) + bose(e2, kt)
    return factor * (1 / (z + e1 + e2) - 1 / (z - e1 - e2))


def scattering_part(z, e1, e2, kt):
    factor = bose(e1, kt) - bose(e2, kt)
    return factor * (1 / (z - e1 + e2) - 1 / (z + e1 - e2))


def closed_form(z, e1, e2, kt):
    return decay_part(z, e1, e2, kt) + scattering_part(z, e1, e2, kt)


def matsubara_sum(m, e1, e2, kt, cutoff=20000):
    w = 2 * np.pi * kt * np.arange(-cutoff, cutoff + 1)
    nu = 2 * np.pi * kt * m
    d1 = -2 * e1 / (w**2 + e1**2)
    d2 = -2 * e2 / ((nu - w)**2 + e2**2)
    return kt * np.sum(d1 * d2)


def position_matrix(size):
    lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    return lower + lower.T


def spectral_weights(e1, e2, kt):
    """Net weights of A1*A2 at energies e1+e2 and |e2-e1|, from matrices."""
    sizes = [int(40 * kt / e) + 3 for e in (e1, e2)]
    levels = np.add.outer(e1 * np.arange(sizes[0]),
                          e2 * np.arange(sizes[1])).ravel()
    prob = np.exp(-levels / kt)
    prob /= prob.sum()
    strength = np.kron(position_matrix(sizes[0])**2,
                       position_matrix(sizes[1])**2)
    net = strength * (prob[:, None] - prob[None, :])
    step = levels[None, :] - levels[:, None]
    return [net[np.abs(step - target) < 1e-6].sum()
            for target in (e1 + e2, abs(e2 - e1))]


def net_loss_factor(absorbed, emitted, kt):
    """Slope in n0 of (loss - gain) for phonon 0 + absorbed -> emitted."""
    na = np.array([bose(e, kt) for e in absorbed])
    ne = np.array([bose(e, kt) for e in emitted])

    def net(n0):
        loss = n0 * np.prod(na) * np.prod(1 + ne)
        gain = (1 + n0) * np.prod(1 + na) * np.prod(ne)
        return loss - gain
    equilibrium = bose(sum(emitted) - sum(absorbed), kt)
    assert abs(net(equilibrium)) < 1e-10 * (1 + np.prod(1 + ne))
    return net(equilibrium + 1) - net(equilibrium)


def diagonalized_propagator(hamiltonian, operator, kt, nu):
    """D(i nu) of the operator from all eigenstates (nu not zero)."""
    energy, vectors = np.linalg.eigh(hamiltonian)
    prob = np.exp(-(energy - energy[0]) / kt)
    prob /= prob.sum()
    element = vectors.T @ operator @ vectors
    gap = energy[:, None] - energy[None, :]
    terms = element**2 * (prob[:, None] - prob[None, :]) / (1j * nu + gap)
    return terms.sum().real


def embed(matrices):
    result = np.eye(1)
    for matrix in matrices:
        result = np.kron(result, matrix)
    return result


def diagonalized_self_energy(energies, sizes, powers, coupling, kt, nu):
    """Pi of mode 0 for H = free + coupling * product of A_j**powers[j]."""
    ones = [np.eye(s) for s in sizes]
    free = np.zeros((int(np.prod(sizes)),) * 2)
    for j, (e, s) in enumerate(zip(energies, sizes)):
        parts = list(ones)
        parts[j] = np.diag(e * np.arange(s))
        free += embed(parts)
    cubic = embed([np.linalg.matrix_power(position_matrix(s), p)
                   for s, p in zip(sizes, powers)])
    probe = embed([position_matrix(sizes[0])] + ones[1:])
    d_free = diagonalized_propagator(free, probe, kt, nu)
    d_full = diagonalized_propagator(free + coupling * cubic, probe, kt, nu)
    expected = -2 * energies[0] / (nu**2 + energies[0]**2)
    assert abs(d_free / expected - 1) < 1e-5
    return 1 / d_free - 1 / d_full


# Rough silicon parameters (inputs)
e_low, e_high = 20.0, 44.0
e_top = e_low + e_high
cold_width = 0.15
kt_room = K_B * 300

print(f"Optical phonon energy (rough input): {e_top:.1f} meV")
print(f"Decay products (rough input): {e_high:.1f} and {e_low:.1f} meV")
print(f"Cold full width 2*Gamma (rough input): {cold_width:.3f} meV")
print(f"kT at 300 K: {kt_room:.3f} meV")

# Explicit Matsubara sum against the closed form
for m in (0, 1, 3):
    nu = 2 * np.pi * kt_room * m
    direct = matsubara_sum(m, e_low, e_high, kt_room)
    formula = closed_form(1j * nu, e_low, e_high, kt_room)
    assert abs(formula - direct) < 1e-8 * abs(direct)
    print(f"S at m={m}, 300 K: sum {direct:.8f}, "
          f"formula {formula.real:.8f} 1/meV")

# Equal energies: an additional static term only at zero Matsubara energy
e_half = e_top / 2
n_half = bose(e_half, kt_room)
static = matsubara_sum(0, e_half, e_half, kt_room)
pair_only = decay_part(0, e_half, e_half, kt_room)
extra = 2 * n_half * (n_half + 1) / kt_room
assert abs(static - pair_only - extra) < 1e-8 * static
nu_one = 2 * np.pi * kt_room
assert abs(matsubara_sum(1, e_half, e_half, kt_room)
           - decay_part(1j * nu_one, e_half, e_half, kt_room)) < 1e-9
print(f"Equal pair {e_half:.0f}+{e_half:.0f} meV, m=0: sum {static:.6f} 1/meV")
print(f"  pair term {pair_only:.6f}, extra static {extra:.6f} 1/meV")

# Weights of the poles from oscillator matrices, for all pairs of the triad
for ea, eb in ((e_low, e_high), (e_low, e_top), (e_high, e_top)):
    w_sum, w_diff = spectral_weights(ea, eb, kt_room)
    na, nb = bose(ea, kt_room), bose(eb, kt_room)
    assert abs(w_sum - (1 + na + nb)) < 1e-9
    assert abs(w_diff - (na - nb)) < 1e-9
    print(f"Matrix weights, pair {ea:.0f},{eb:.0f} meV, 300 K: "
          f"sum {w_sum:.4f}, difference {w_diff:.4f}")

# Analytic continuation against the real-time commutator (units of kT)
x1, x2, z = e_low / kt_room, e_high / kt_room, 1.1 + 0.2j
time = np.linspace(0, 160, 80001)
correlation = np.ones_like(time, dtype=complex)
for x in (x1, x2):
    n = bose(x, 1.0)
    correlation *= (n + 1) * np.exp(-1j * x * time) + n * np.exp(1j * x * time)
response = simpson(2 * np.exp(1j * z * time) * correlation.imag, x=time)
assert abs(response + closed_form(z, x1, x2, 1.0)) < 1e-6
print(f"Continued S at z=(1.1+0.2i)kT, from time integral: "
      f"{-response.real:.5f}{-response.imag:+.5f}i 1/kT")

# Self-energy from full diagonalization (energies in units of mode 0)
kt_model, g = 0.35, 0.004
w1, w2 = 0.47, 1.13
nu = 2 * np.pi * kt_model
pi_three = diagonalized_self_energy((1.0, w1, w2), (7, 13, 6), (1, 1, 1),
                                    g, kt_model, nu)
bubble_three = -g**2 * closed_form(1j * nu, w1, w2, kt_model).real
share = (scattering_part(1j * nu, w1, w2, kt_model)
         / closed_form(1j * nu, w1, w2, kt_model)).real
# tolerance covers the finite oscillator basis and the fourth-order terms,
# whose size relative to the bubble grows as g^2
assert abs(pi_three / bubble_three - 1) < 2e-3
assert share > 0.05
pi_two = diagonalized_self_energy((1.0, w1), (8, 14), (1, 2),
                                  g / 2, kt_model, nu)
bubble_two = -0.5 * g**2 * decay_part(1j * nu, w1, w1, kt_model).real
assert abs(pi_two / bubble_two - 1) < 2e-3
print(f"Model modes: 1, {w1}, {w2}; kT={kt_model}, Phi={g} (mode-0 energy)")
print(f"Pi/Phi^2, three modes, m=1: diagonalized {pi_three / g**2:.5f}, "
      f"bubble {bubble_three / g**2:.5f}")
print(f"  share of the n1-n2 term: {100 * share:.1f} %")
print(f"Pi/Phi^2, repeated leg, m=1: diagonalized {pi_two / g**2:.5f}, "
      f"bubble {bubble_two / g**2:.5f}")

# Decay of one phonon into a dense set of pair states at zero temperature
strength = cold_width / (2 * np.pi)              # Phi^2 times pair density
pair_levels = np.linspace(-10, 10, 1001)
spacing = pair_levels[1] - pair_levels[0]
star = np.diag(np.concatenate(([0.0], pair_levels)))
star[0, 1:] = star[1:, 0] = np.sqrt(strength * spacing)
star_energy, star_vectors = np.linalg.eigh(star)
cold_life = HBAR / cold_width
t_pair = np.array([1.0, 3.0]) * cold_life
survival = [abs(np.sum(star_vectors[0]**2
                       * np.exp(-1j * star_energy * t / HBAR)))**2
            for t in t_pair]
rate = np.log(survival[0] / survival[1]) / (t_pair[1] - t_pair[0])
# the finite band of pair states changes the rate by about half a percent
assert abs(rate * cold_life - 1) < 0.01
print(f"Phi^2 times pair density: {strength:.5f} meV")
print(f"Cold decay rate: simulated {rate:.4f}, "
      f"2*Gamma/hbar {1 / cold_life:.4f} 1/ps")
print(f"Cold lifetime: {cold_life:.2f} ps")

# Thermal factors and linewidths of the silicon example
for temperature in (100, 300, 600):
    kt = K_B * temperature
    n_low, n_high, n_top = (bose(e, kt) for e in (e_low, e_high, e_top))
    f_decay = 1 + n_low + n_high
    f_high = n_low - n_top
    f_low = n_high - n_top
    assert abs(net_loss_factor([], [e_low, e_high], kt) - f_decay) < 1e-9
    assert abs(net_loss_factor([e_low], [e_top], kt) - f_high) < 1e-9
    assert abs(net_loss_factor([e_high], [e_top], kt) - f_low) < 1e-9
    width = cold_width * f_decay
    classical = kt * e_top / (e_low * e_high)
    print(f"{temperature} K: n(20)={n_low:.4f}, n(44)={n_high:.4f}, "
          f"n(64)={n_top:.5f}")
    print(f"  decay 1+n+n={f_decay:.4f}, classical limit {classical:.4f}")
    print(f"  scattering: 44 meV leg {f_high:.4f}, 20 meV leg {f_low:.4f}")
    print(f"  width {width:.4f} meV = {width * MEV_TO_CM:.2f} 1/cm, "
          f"lifetime {HBAR / width:.2f} ps")

# Both factors approach the same classical form on their energy shells
kt_hot = 100 * e_top
hot_decay = 1 + bose(e_low, kt_hot) + bose(e_high, kt_hot)
hot_scatter = bose(e_low, kt_hot) - bose(e_high, kt_hot)
assert abs(hot_decay * e_low * e_high / (kt_hot * e_top) - 1) < 1e-4
assert abs(hot_scatter * e_low * e_high
           / (kt_hot * (e_high - e_low)) - 1) < 1e-4
kt_cold = e_low / 40
assert abs(bose(e_low, kt_cold) + bose(e_high, kt_cold)) < 1e-15

# Size of neglected effects, as changes of the predicted width
quartic_share = 0.02
softening = 0.02
heating = 50.0
print(f"Assumed: softening {100 * softening:.0f} %, hot products "
      f"+{heating:.0f} K, quartic/cubic cold width {100 * quartic_share:.0f} %")
for temperature in (300, 600):
    kt = K_B * temperature
    base = 1 + bose(e_low, kt) + bose(e_high, kt)
    equal = 1 + 2 * bose(e_half, kt)
    soft = (1 + bose((1 - softening) * e_low, kt)
            + bose((1 - softening) * e_high, kt))
    kt_products = K_B * (temperature + heating)
    hot = 1 + bose(e_low, kt_products) + bose(e_high, kt_products)
    # equal quartic strengths: ordered sums carry 1/6 and 1/2, ratio 3
    three_body = net_loss_factor([], [e_top / 3] * 3, kt)
    exchange = net_loss_factor([e_half], [0.75 * e_top] * 2, kt)
    quartic = quartic_share * (three_body + 3 * exchange)
    print(f"{temperature} K, equal split: {100 * (equal / base - 1):+.1f} %, "
          f"softening: {100 * (soft / base - 1):+.1f} %")
    print(f"  hot products: {100 * (hot / base - 1):+.1f} %, "
          f"four-phonon: {100 * quartic / base:+.1f} %")
    print(f"  width/phonon energy: {100 * cold_width * base / e_top:.2f} %")

print("finished without a failed check")
```

Printed output:

```
Optical phonon energy (rough input): 64.0 meV
Decay products (rough input): 44.0 and 20.0 meV
Cold full width 2*Gamma (rough input): 0.150 meV
kT at 300 K: 25.852 meV
S at m=0, 300 K: sum 0.11777015, formula 0.11777015 1/meV
S at m=1, 300 K: sum 0.00986010, formula 0.00986010 1/meV
S at m=3, 300 K: sum 0.00122961, formula 0.00122961 1/meV
Equal pair 32+32 meV, m=0: sum 0.101291 1/meV
  pair term 0.056780, extra static 0.044511 1/meV
Matrix weights, pair 20,44 meV, 300 K: sum 2.0794, difference 0.6335
Matrix weights, pair 20,64 meV, 300 K: sum 1.9483, difference 0.7646
Matrix weights, pair 44,64 meV, 300 K: sum 1.3148, difference 0.1311
Continued S at z=(1.1+0.2i)kT, from time integral: 0.80402+1.97627i 1/kT
Model modes: 1, 0.47, 1.13; kT=0.35, Phi=0.004 (mode-0 energy)
Pi/Phi^2, three modes, m=1: diagonalized -0.68154, bubble -0.68154
  share of the n1-n2 term: 11.5 %
Pi/Phi^2, repeated leg, m=1: diagonalized -0.28057, bubble -0.28049
Phi^2 times pair density: 0.02387 meV
Cold decay rate: simulated 0.2290, 2*Gamma/hbar 0.2279 1/ps
Cold lifetime: 4.39 ps
100 K: n(20)=0.1089, n(44)=0.0061, n(64)=0.00060
  decay 1+n+n=1.1150, classical limit 0.6267
  scattering: 44 meV leg 0.1083, 20 meV leg 0.0055
  width 0.1672 meV = 1.35 1/cm, lifetime 3.94 ps
300 K: n(20)=0.8564, n(44)=0.2230, n(64)=0.09183
  decay 1+n+n=2.0794, classical limit 1.8801
  scattering: 44 meV leg 0.7646, 20 meV leg 0.1311
  width 0.3119 meV = 2.52 1/cm, lifetime 2.11 ps
600 K: n(20)=2.1174, n(44)=0.7452, n(64)=0.40848
  decay 1+n+n=3.8625, classical limit 3.7603
  scattering: 44 meV leg 1.7089, 20 meV leg 0.3367
  width 0.5794 meV = 4.67 1/cm, lifetime 1.14 ps
Assumed: softening 2 %, hot products +50 K, quartic/cubic cold width 2 %
300 K, equal split: -12.6 %, softening: +1.7 %
  hot products: +13.8 %, four-phonon: +6.5 %
  width/phonon energy: 0.49 %
600 K, equal split: -13.7 %, softening: +1.9 %
  hot products: +7.9 %, four-phonon: +13.0 %
  width/phonon energy: 0.91 %
finished without a failed check
```
